Dear colleague,

The charge-control equation for your 4H-SiC p⁺n diode, $I=Q/\tau_F+dQ/dt$, rests on a quasi-static assumption: at every moment the hole current leaving through the back contact is taken to be the same multiple of the stored charge as at dc. For slowly varying charge, dropping it changes the coefficient of $dQ/dt$. In the model of your diode worked out below, that coefficient is 0.844 instead of 1.

Here are the premises. The neutral n base runs from the depletion edge at $x=0$ to an ohmic contact at $x=W$, where the excess hole density $p$ is zero. Injection is low, the base is field-free, both boundaries stay fixed, and the diffusion constant $D$ and lifetime $\tau$ are constant. The current $I$ is the hole current entering at $x=0$, positive in forward bias. Electron injection into the p⁺ side and the charging current of the depletion layer are left out. The stored charge is $Q=qA\int_0^W p\,dx$, with $A$ the area.

**Where the assumption enters**

Integrating the continuity equation

$$\frac{\partial p}{\partial t}=D\frac{\partial^2p}{\partial x^2}-\frac{p}{\tau}$$

over the base gives

$$I=\frac{Q}{\tau}+\frac{dQ}{dt}+I_W,\qquad I_W=-qAD\left.\frac{\partial p}{\partial x}\right|_{W}.$$

Nothing has been said yet about the shape of the hole profile. If the base is so long that the hole flux at its far end vanishes, then $I_W=0$ and $I=Q/\tau+dQ/dt$ holds for any time dependence.

In a base of finite length, $I_W$ has to be expressed through $Q$. At dc the profile is proportional to $\sinh[(W-x)/L]$, with $L=\sqrt{D\tau}$. Writing $w=W/L$, one finds

$$I_W=\frac{Q}{\tau_c},\qquad \tau_c=\tau(\cosh w-1),$$

$$\tau_F=\frac{Q}{I}=\tau\,(1-\operatorname{sech}w),\qquad \frac1{\tau_F}=\frac1\tau+\frac1{\tau_c}.$$

The transit time $\tau_F$ tends to $\tau$ for $W\gg L$ and to $W^2/(2D)$ for $W\ll L$.

The usual equation follows when the dc relation $I_W=Q/\tau_c$ is inserted into the time-dependent balance. That is the assumption. The contact current, however, is set by the gradient at $x=W$, while new holes enter at $x=0$ and have to diffuse across.

**The correction in its simplest form**

Leave out recombination for a moment and let the edge density $p_0(t)$ rise linearly in time. The diffusion equation and both boundary conditions are then satisfied by

$$p=p_0\left(1-\frac xW\right)-\frac{\dot p_0}{D}\,\frac{x(W-x)(2W-x)}{6W}.$$

The first term is the dc triangle. The second is negative inside the base, so the profile sags below the triangle while it is being filled. Integration and differentiation give

$$Q=qA\left(\frac{Wp_0}{2}-\frac{W^3\dot p_0}{24D}\right),\qquad I_W=qA\left(\frac{Dp_0}{W}-\frac{W\dot p_0}{6}\right).$$

Since $dQ/dt=qAW\dot p_0/2$, eliminating $p_0$ leaves

$$I_W=\frac{2D}{W^2}\,Q-\frac16\,\frac{dQ}{dt}.$$

The contact current falls short of its dc multiple of $Q$ by one sixth of $dQ/dt$. The balance becomes $I=Q/\tau_F+\tfrac56\,dQ/dt$, with $\tau_F=W^2/(2D)$.

**The correction with recombination**

Now let all excess quantities vary as $e^{\sigma t}$, and define $s=\sigma+1/\tau$ and $\theta=W\sqrt{s/D}$. The profile is proportional to $\sinh[\theta(1-x/W)]$, so

$$\frac{I_W}{Q}=\frac{s}{\cosh\theta-1}=\frac{s}{2\sinh^2(\theta/2)}.$$

At $\sigma=0$ this is $1/\tau_c$. To obtain the next term, differentiate the logarithm:

$$\frac{d}{ds}\ln\frac{I_W}{Q}=\frac1s\left(1-\frac\theta2\coth\frac\theta2\right).$$

At $\sigma=0$ we have $s=1/\tau$ and $\theta=w$. To first order in $\sigma$, therefore,

$$I_W=\frac1{\tau_c}\left(Q-t_d\frac{dQ}{dt}\right),\qquad t_d=\tau\left(\frac w2\coth\frac w2-1\right).$$

To this order, the contact responds to the charge that was stored a time $t_d$ earlier. The coefficients do not depend on $\sigma$, so the same relation applies to a superposition of slow exponentials. Inserting it into the balance gives the corrected charge-control equation:

$$I=\frac{Q}{\tau_F}+(1-\delta)\frac{dQ}{dt},\qquad \delta=\frac{t_d}{\tau_c}=\frac{y\cosh y-\sinh y}{2\sinh^3y},\quad y=\frac{W}{2L}.$$

For $W\ll L$, $\delta$ tends to 1/6, in agreement with the ramp. For $W\gg L$ it tends to zero, and the long-base equation returns.

The value 1/6 is also an upper bound. The inequality $\delta<1/6$ is equivalent to $3(y\cosh y-\sinh y)<\sinh^3y$. In powers of $y$, the coefficients of $y^{2n+1}/(2n+1)!$ are $6n$ on the left and $3(9^n-1)/4$ on the right. Bernoulli's inequality, $9^n\ge1+8n$, makes each right-hand coefficient at least as large as the left-hand one. The two are equal for $n=1$ and differ for $n=2$, which makes the inequality strict for $y>0$. Within these premises, the coefficient of $dQ/dt$ thus lies between 5/6 and 1.

**How large it is in your diode**

Your base has $W=$ 10 µm and $\tau=$ 500 ns. I also need the hole diffusion constant, for which I use an assumed value of 3 cm²/s; the numbers that follow belong to this model. The diffusion length is $L=$ 12.2 µm, so $W/L=$ 0.816. This gives:

- a transit time $\tau_F$ of 130 ns;
- a contact delay $t_d$ of 27.5 ns;
- a correction $\delta$ of 0.156, which means that the usual equation overstates the coefficient of $dQ/dt$ by 18.5 %.

The effect on the current depends on how fast the charge changes. Suppose $Q$ grows by a factor $e$ every 200 ns. The full expression,

$$\frac IQ=\frac{s\cosh\theta}{\cosh\theta-1},$$

then serves as the reference. For a given $Q$, the usual equation puts the current 6.02 % too high, while the corrected one puts it 0.50 % too low.

**What it does to a decay measurement**

Suppose you interrupt the forward current, so that $I=0$ while the stored holes disappear. For the late part of the decay, the usual equation predicts a decay time $\tau_F$; the corrected one predicts $(1-\delta)\tau_F$.

The diffusion equation supplies a check. With zero flux at $x=0$ and zero density at $x=W$, the slowest mode is $\cos[\pi x/(2W)]\,e^{-t/T_1}$, where

$$\frac1{T_1}=\frac1\tau+\frac{\pi^2D}{4W^2}.$$

The expansion in $\sigma$ may be used at this decay rate. The singularities of $I/Q$ nearest to $\sigma=0$ lie at $\theta=\pm2\pi i$, so the power series converges for $|\sigma|<1/\tau+4\pi^2D/W^2$, and $\sigma=-1/T_1$ is inside that range.

The table compares the three times for the assumed $D$ and for two further assumed values, with your $W$ and $\tau$ unchanged.

| $D$ (cm²/s) | $\delta$ | $\tau_F$ (ns) | $(1-\delta)\tau_F$ (ns) | $T_1$ (ns) |
|---:|---:|---:|---:|---:|
| 1 | 0.137 | 270 | 233 | 224 |
| 3 | 0.156 | 130 | 110 | 106 |
| 9 | 0.163 | 50.8 | 42.6 | 41.3 |

In every row the corrected time lies between $\tau_F$ and $T_1$, and it is closer to $T_1$.

This matters if you extract $D$ from the tail. Equating the late decay time $T_1$ with $\tau_F$ would give an apparent diffusion constant

$$D_{\text{app}}=\frac{W^2}{\tau\,\left[\operatorname{arcosh}\dfrac{1}{1-T_1/\tau}\right]^2}.$$

For the model with 3 cm²/s, this returns 3.86 cm²/s, which is 28.8 % too high. Solving the expression for $1/T_1$ for $D$ avoids this error:

$$D=\frac{4W^2}{\pi^2}\left(\frac1{T_1}-\frac1\tau\right).$$

**What it does to a capacitance measurement**

A small ac voltage controls the edge density $p_0$, and $Q$ itself lags behind $p_0$. This second delay has to be added before you compare the equation with an admittance reading. From the same profile,

$$\frac{Q}{p_0}=qAW\,\frac{\tanh(\theta/2)}{\theta},$$

and its logarithmic derivative at $\sigma=0$ gives the delay

$$t_Q=\frac\tau2\left(1-\frac{w}{\sinh w}\right).$$

Let $G$ be the low-frequency diffusion conductance and $C$ the low-frequency diffusion capacitance. To first order in frequency, the ratio of current to edge density is proportional to $1+i\omega C/G$. The advance of $I$ relative to $Q$ and the delay of $Q$ relative to $p_0$ combine to

$$\frac CG=(1-\delta)\tau_F-t_Q=\frac\tau2\left(1-\frac{2w}{\sinh2w}\right).$$

For the model diode with $D=$ 3 cm²/s, $C/G$ is 84.2 ns. Had both the contact current and the charge been taken to follow without delay, the answer would have been $\tau_F=$ 130 ns. Of the difference, 20.3 ns comes from the contact current and 25.8 ns from the delay of the charge behind the voltage.

For a slow current-driven transient in your diode, then, keep the dc transit time in $Q/\tau_F$ and multiply $dQ/dt$ by $1-\delta$. For a voltage-driven small-signal measurement at low frequency, use the formula for $C/G$, which contains both delays.